# Why hybrid-functional defect calculations can be aligned by electrostatics: a numerical check

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
# RESULT UNDER TEST: in a hybrid-functional calculation the bulk band edges far
# from a defect shift by the same amount as the electrostatic potential,
# because nonlocal exchange depends only on the density matrix, bulk-like there.
# System: BeH2 chain, PBE0/STO-3G, without and with a Na+ ion beside it.
# Symbols: a = exact-exchange fraction; P = spin-summed density matrix;
# gamma = P/2; V = electrostatic energy of an electron at a Be nucleus (own
# nucleus left out); site s = index of a Be atom; J = orbital self-repulsion.
# Bound tested: |a dK phi| <= 2 a |dgamma|_HS |grad phi|, one leg of dgamma
# lying in the region of phi (HS = Hilbert-Schmidt norm).
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
from pyscf.scf.hf import dot_eri_dm

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
MIX = dft.libxc.hybrid_coeff("PBE0")
SPACING, OFFSET, TERMINAL = 2.00, 1.05, 1.33      # angstrom
ION_TO_H, ION_PAIR = 2.30, 1                      # angstrom; bridge Be 1 - Be 2


def build(n, spacing, ion=False):
    """Chain molecule; the ion, if present, is the last atom."""
    atoms = [("Be", (0.0, 0.0, i * spacing)) for i in range(n)]
    for i in range(n - 1):
        for sign in (1, -1):
            xy = (sign * OFFSET, 0.0) if i % 2 == 0 else (0.0, sign * OFFSET)
            atoms.append(("H", (xy[0], xy[1], (i + 0.5) * spacing)))
    atoms.append(("H", (0.0, 0.0, -TERMINAL)))
    atoms.append(("H", (0.0, 0.0, (n - 1) * spacing + TERMINAL)))
    if ion:
        atoms.append(("Na", (0.0, -OFFSET - ION_TO_H, (ION_PAIR + 0.5) * spacing)))
    return gto.M(atom=atoms, basis="sto-3g", unit="Angstrom",
                 charge=int(ion), verbose=0)


def solve(n, mol, eri, guess=None):
    """Self-consistent PBE0 and the operators needed for the comparison."""
    mf = dft.RKS(mol)
    mf.xc = "PBE0"
    mf.grids.level = 0
    mf.conv_tol = 1e-9
    mf._eri = eri
    mf.kernel(dm0=guess)
    assert mf.converged
    P = np.array(mf.make_rdm1())
    fock = np.array(mf.get_fock(dm=P)) * HARTREE
    K = dot_eri_dm(eri, P, hermi=1)[1]
    xyz, Z = mol.atom_coords(), mol.atom_charges()
    V = []
    for s in range(n):
        with mol.with_rinv_origin(xyz[s]):
            electrons = np.sum(mol.intor("int1e_rinv") * P)
        others = np.arange(len(Z)) != s
        dist = np.linalg.norm(xyz[others] - xyz[s], axis=1)
        V.append((electrons - np.sum(Z[others] / dist)) * HARTREE)
    ao = [list(range(int(r[2]), int(r[3]))) for r in mol.aoslice_by_atom()]
    return dict(n=n, mol=mol, eri=eri, P=P, F=fock, X=-0.5 * MIX * K * HARTREE,
                S=mol.intor("int1e_ovlp"), V=np.array(V), xyz=xyz,
                e=mf.mo_energy * HARTREE, C=mf.mo_coeff, nocc=mol.nelectron // 2,
                be=ao[:n], pair=[ao[n + 2 * i] + ao[n + 2 * i + 1]
                                 for i in range(n - 1)])


def cell(ch, s, choice, R):
    """Two-unit cell near site s; the two choices together centre on site s."""
    i, be, h = s - 1 + 2 * R, ch["be"], ch["pair"]
    if choice == 0:
        return be[i] + h[i] + be[i + 1] + h[i + 1]
    return h[i] + be[i + 1] + h[i + 1] + be[i + 2]


def bloch(M, ch, s, choice, k):
    """Repeat the rows of one cell periodically and Fourier transform."""
    home = cell(ch, s, choice, 0)
    B = sum(M[np.ix_(home, cell(ch, s, choice, R))] * np.exp(1j * k * R)
            for R in (-1, 0, 1))
    return 0.5 * (B + B.conj().T)


def edge_states(ch, s, choice):
    """Core band, valence edge, conduction edge: k, band indices, vectors."""
    bands = []
    for k in np.linspace(0.0, np.pi, 13):
        e, v = eigh(bloch(ch["F"], ch, s, choice, k),
                    bloch(ch["S"], ch, s, choice, k))
        bands.append((k, e, v))
    top = max(bands, key=lambda b: b[1][5])       # 12 electrons: 6 full bands
    low = min(bands, key=lambda b: b[1][6])
    near_top = [j for j in range(6) if top[1][j] > top[1][5] - 0.1]
    near_low = [j for j in range(6, len(low[1])) if low[1][j] < low[1][6] + 0.1]
    picks = [(bands[0], [0, 1]), (top, near_top), (low, near_low)]
    return [(b[0], idx, b[2][:, idx], np.mean(b[1][idx])) for b, idx in picks]


def bulk_edges(ch, s):
    return np.mean([[st[3] for st in edge_states(ch, s, c)] for c in (0, 1)], axis=0)


def cell_potential(V, s):
    return 0.25 * (V[s - 1] + 2 * V[s] + V[s + 1])


def window(ch, s, width):
    idx = sum((ch["be"][i] for i in range(s - width, s + width + 1)), [])
    return idx + sum((ch["pair"][i] for i in range(s - width, s + width)), [])


def smallest_self_repulsion(ch):
    """Self-repulsion (eV) of the most spread-out occupied valence orbital."""
    orbs = ch["C"][:, ch["n"]:ch["nocc"]].T
    dms = np.array([np.outer(c, c) for c in orbs])
    J = dot_eri_dm(ch["eri"], dms, hermi=1, with_k=False)[0]
    return min(np.sum(J[i] * dms[i]) for i in range(len(orbs))) * HARTREE


N_LONG, N_SHORT = 12, 8
mol_bulk, mol_ion = build(N_LONG, SPACING), build(N_LONG, SPACING, ion=True)
eri_ion = mol_ion.intor("int2e", aosym="s8")
nb = mol_bulk.nao_nr()
npair = nb * (nb + 1) // 2      # chain functions come first, so do their integrals
eri_bulk = np.ascontiguousarray(eri_ion[:npair * (npair + 1) // 2])
bulk = solve(N_LONG, mol_bulk, eri_bulk)
free_ion = scf.RHF(gto.M(atom="Na 0 0 0", basis="sto-3g", charge=1, verbose=0))
free_ion.kernel()
start = block_diag(bulk["P"], np.array(free_ion.make_rdm1()))
defect = solve(N_LONG, mol_ion, eri_ion, start)
short_chains = []
for spacing in (SPACING, 1.01 * SPACING):
    mol = build(N_SHORT, spacing)
    short_chains.append(solve(N_SHORT, mol, mol.intor("int2e", aosym="s8")))
short, strained = short_chains

dP = defect["P"].copy()
dP[:nb, :nb] -= bulk["P"]
dgamma = 0.5 * dP
# change of the exchange operator, in the full basis of chain and ion
dX = -0.5 * MIX * HARTREE * dot_eri_dm(eri_ion, dP, hermi=1)[1]
dV = defect["V"] - bulk["V"]
S = defect["S"]
kinetic = mol_ion.intor("int1e_kin")

print("PBE0 exact-exchange fraction:", MIX)
print(f"Be-Be spacing {SPACING/10:.3f} nm, H offset {OFFSET/10:.3f} nm,"
      f" end Be-H {TERMINAL/10:.3f} nm")
print(f"distance of Na+ from nearest H: {ION_TO_H/10:.3f} nm")
print("units in long and short chain:", N_LONG, N_SHORT)

# The local valence edge must agree with true orbitals of the finite chain.
core, ev, ec = bulk_edges(bulk, 6)
inner = sum((bulk["be"][i] for i in range(2, N_LONG - 2)), [])
inner += sum((bulk["pair"][i] for i in range(2, N_LONG - 3)), [])
pop = np.sum((bulk["C"] * (bulk["S"] @ bulk["C"]))[inner], axis=0)
inner_top = max(bulk["e"][i] for i in range(bulk["nocc"]) if pop[i] > 0.5)
print(f"pristine site 6: core {core:.3f}, valence {ev:.3f}, conduction {ec:.3f} eV")
print(f"highest inner orbital of the finite chain: {inner_top:.3f} eV")
assert abs(inner_top - ev) < 0.4                  # finite length and end fields
gap_ion = defect["e"][defect["nocc"]] - defect["e"][defect["nocc"] - 1]
print(f"orbital gap of the chain with Na+: {gap_ion:.3f} eV")
assert gap_ion > 0.5

# Shifts of potential and of independently diagonalized local edges.
print("shifts, with Na+ minus pristine (eV); last column: exchange part (meV)")
print("site  x(nm)  potential    core  valence  conduction  exch.on.valence")
sites, residual, exchange_shift = (5, 6, 7, 8), {}, {}
for s in sites:
    shifts, exch, exch_total = [], [], []
    for choice in (0, 1):
        row = []
        states = edge_states(bulk, s, choice)
        for k, idx, vec, e0 in states:
            e = eigh(bloch(defect["F"], bulk, s, choice, k),
                     bloch(S, bulk, s, choice, k), eigvals_only=True)
            row.append(np.mean(e[idx]) - e0)
        shifts.append(row)
        k, idx, vec, e0 = states[1]
        for operator, store in ((dX, exch), (bulk["X"], exch_total)):
            Xk = bloch(operator, bulk, s, choice, k)
            store.append(np.mean(np.sum(vec.conj() * (Xk @ vec), axis=0).real))
    shift, pot = np.mean(shifts, axis=0), cell_potential(dV, s)
    residual[s] = np.max(np.abs(shift - pot))
    exchange_shift[s] = np.mean(exch)
    x = np.linalg.norm(defect["xyz"][s] - defect["xyz"][-1]) * BOHR_NM
    print(f"{s:3d} {x:7.3f} {pot:10.4f} {shift[0]:9.4f} {shift[1]:8.4f}"
          f" {shift[2]:10.4f} {1000*exchange_shift[s]:12.2f}")
far = sites[-1]
far_shift = cell_potential(dV, far)
print(f"whole exchange energy in valence edge, site {far}: {np.mean(exch_total):.3f} eV")
print(f"point-charge shift at site {far}: {-HARTREE*BOHR_NM/x:.4f} eV")
print("largest edge-minus-potential misfit (meV), sites 5 to 8:",
      " ".join(f"{1000*residual[s]:.1f}" for s in sites))
assert residual[far] < 0.05 * abs(far_shift)      # remaining field polarizes bulk
assert residual[far] < residual[sites[0]]
assert abs(exchange_shift[far]) < 0.05 * abs(far_shift)

# Operator test: exchange change against the density-matrix bound.
print("exchange change on its worst packet, and its upper bound")
print("site  |dgamma|_HS  |a dK phi| (eV)  bound (eV)")
strength, gamma_norm = {}, {}
for s in (2, 4, 6, 8):
    w = window(bulk, s, 1)
    val, vec = eigh(dX[np.ix_(w, w)], S[np.ix_(w, w)])
    phi = vec[:, np.argmax(np.abs(val))]
    image = dX[:, w] @ phi
    strength[s] = np.sqrt(image @ np.linalg.solve(S, image))
    wide = window(bulk, s, 2)
    D = dgamma[:, wide]
    gamma_norm[s] = np.sqrt(np.sum((S @ D @ S[np.ix_(wide, wide)]) * D))
    gradient = np.sqrt(2 * phi @ kinetic[np.ix_(w, w)] @ phi)
    bound = 2 * MIX * gamma_norm[s] * gradient * HARTREE
    print(f"{s:3d} {gamma_norm[s]:12.5f} {strength[s]:14.5f} {bound:13.5f}")
    assert strength[s] <= bound
assert strength[2] > 4 * strength[8] and gamma_norm[2] > 4 * gamma_norm[8]

# The offset between edge and potential must carry over between chains.
offset_long = ev - cell_potential(bulk["V"], 6)
offset_short = bulk_edges(short, 4)[1] - cell_potential(short["V"], 4)
offset_strained = bulk_edges(strained, 4)[1] - cell_potential(strained["V"], 4)
print(f"valence edge minus potential, long chain:  {offset_long:.4f} eV")
print(f"valence edge minus potential, short chain: {offset_short:.4f} eV")
assert abs(offset_long - offset_short) < 0.05     # finite-length remainder

# Sizes of neglected effects, and the case in which the attachment fails.
print(f"change of that offset for 1% stretch: {1000*(offset_strained-offset_short):.1f} meV")
field = abs(dV[far + 1] - dV[far - 1]) / (2 * SPACING / 10) * 10
print(f"field along the chain left by Na+ at site {far}: {field:.2f} MV/cm")
J_long, J_short = smallest_self_repulsion(bulk), smallest_self_repulsion(short)
print(f"spread hole, density change per unit: {1/N_LONG:.4f} electrons")
print(f"its self-repulsion J, long and short chain: {J_long:.3f} {J_short:.3f} eV")
print(f"its exchange misalignment a*J, long chain: {MIX*J_long:.3f} eV")
print(f"ratio J(long)/J(short): {J_long/J_short:.3f};"
      f" inverse length ratio: {N_SHORT/N_LONG:.3f}")
assert N_SHORT / N_LONG < J_long / J_short < 1
assert MIX * J_long > 5 * abs(exchange_shift[far])
print("every check passed")
```

Running it gives:

```
PBE0 exact-exchange fraction: 0.25
Be-Be spacing 0.200 nm, H offset 0.105 nm, end Be-H 0.133 nm
distance of Na+ from nearest H: 0.230 nm
units in long and short chain: 12 8
pristine site 6: core -107.772, valence -8.888, conduction -0.456 eV
highest inner orbital of the finite chain: -8.947 eV
orbital gap of the chain with Na+: 4.963 eV
shifts, with Na+ minus pristine (eV); last column: exchange part (meV)
site  x(nm)  potential    core  valence  conduction  exch.on.valence
  5   0.776    -2.0707   -2.0660  -2.0018    -2.0077         7.77
  6   0.960    -1.7085   -1.7047  -1.6553    -1.6595         5.56
  7   1.150    -1.4360   -1.4330  -1.3952    -1.3985         3.87
  8   1.342    -1.2301   -1.2278  -1.1994    -1.2017         2.73
whole exchange energy in valence edge, site 8: -3.855 eV
point-charge shift at site 8: -1.0726 eV
largest edge-minus-potential misfit (meV), sites 5 to 8: 68.9 53.3 40.7 30.7
exchange change on its worst packet, and its upper bound
site  |dgamma|_HS  |a dK phi| (eV)  bound (eV)
  2      0.12907        0.27669       2.81794
  4      0.09184        0.08820       1.47121
  6      0.05599        0.05298       0.88299
  8      0.03152        0.03014       0.49660
valence edge minus potential, long chain:  -234.7242 eV
valence edge minus potential, short chain: -234.7124 eV
change of that offset for 1% stretch: 103.6 meV
field along the chain left by Na+ at site 8: 8.85 MV/cm
spread hole, density change per unit: 0.0833 electrons
its self-repulsion J, long and short chain: 3.622 4.740 eV
its exchange misalignment a*J, long chain: 0.906 eV
ratio J(long)/J(short): 0.764; inverse length ratio: 0.667
every check passed
```
